# Charge-based all-region current of the long-channel MOSFET

The drain current of a long-channel MOSFET can be written as a difference of two equal functions, one evaluated at the source and one at the drain. Each function depends on a single normalised inversion charge. One expression then covers weak, moderate and strong inversion.

## 1. Conventions

The device is an n-channel transistor on a uniformly doped p-type body.

- $x$ runs from the source ($x=0$) to the drain ($x=L$), and the channel width is $W$.
- The voltages $V_G$, $V_S$ and $V_D$ are referred to the body, with $V_D\ge V_S$ and $V_{DS}=V_D-V_S$.
- $\psi_s(x)$ is the surface potential relative to the neutral body.
- $V(x)$ is the channel voltage, which is the electron quasi-Fermi potential relative to the body. It satisfies $V(0)=V_S$ and $V(L)=V_D$.
- $Q_I<0$ is the inversion charge per area, and $C_{ox}$ is the gate-oxide capacitance per area.
- $\phi_t=k_BT/e$ is the thermal voltage, where $e$ is the elementary charge.
- $I_D$ is positive when conventional current enters the drain terminal.
- $W_0$ is the principal branch of the Lambert function, which solves $W_0(z)\exp W_0(z)=z$. It is unrelated to the width $W$.

## 2. Premises

1. **Gradual channel.** At each $x$ the charge balance is one-dimensional in depth.
2. **Stationary current without losses.** There is no leakage through the gate or into the body and no generation or recombination in the channel, so $I_D$ is the same at every $x$.
3. **Charge sheet and depletion approximation.** The inversion layer has no potential drop across it. The depletion charge per area is $-\gamma C_{ox}\sqrt{\psi_s}$, with a constant body factor $\gamma$.
4. **Non-degenerate electrons.** The Einstein relation $D=\mu\phi_t$ holds, and
$$|Q_I|=Q_0\exp\frac{\psi_s-V}{\phi_t},$$
where $Q_0$ is taken as uniform along the channel at fixed $V_G$.
5. **Uniform mobility.** $\mu$ depends neither on $x$ nor on the field along the channel.
6. **Linearised charge.** $|Q_I|$ is replaced by its tangent in $\psi_s$, constructed in the next section.

## 3. Linearising the inversion charge

The gate charge balances the inversion and depletion charges. With flat-band voltage $V_{FB}$, the voltage balance is
$$V_G-V_{FB}=\psi_s+\frac{|Q_I|}{C_{ox}}+\gamma\sqrt{\psi_s}.$$
Solving for the inversion charge gives
$$\frac{|Q_I|}{C_{ox}}=V_G-V_{FB}-\psi_s-\gamma\sqrt{\psi_s}.$$

The right-hand side falls as $\psi_s$ rises. For $V_G>V_{FB}$ it vanishes at one surface potential, the pinch-off value $\psi_P$. The condition $\psi_P+\gamma\sqrt{\psi_P}=V_G-V_{FB}$ is quadratic in $\sqrt{\psi_P}$, and its positive root gives
$$\psi_P=\left(\sqrt{V_G-V_{FB}+\frac{\gamma^2}{4}}-\frac{\gamma}{2}\right)^2.$$

The derivative of $|Q_I|/C_{ox}$ with respect to $\psi_s$ at this point is $-n$, where
$$n=1+\frac{\gamma}{2\sqrt{\psi_P}}$$
is the slope factor. The tangent at $\psi_P$ is therefore
$$|Q_I|=nC_{ox}(\psi_P-\psi_s).\tag{1}$$

Subtracting the tangent from the original expression leaves
$$\frac{\gamma\left(\sqrt{\psi_P}-\sqrt{\psi_s}\right)^2}{2\sqrt{\psi_P}}\ge 0$$
in units of $C_{ox}$ times voltage. At a given $\psi_s$ the tangent thus never overestimates the charge, and the two agree at pinch-off.

Both $\psi_P$ and $n$ are set by the gate voltage. They are constants along the channel.

## 4. Charge as a function of channel voltage

Define the normalised charge
$$q=\frac{|Q_I|}{2nC_{ox}\phi_t}.\tag{2}$$
Equation (1) then becomes
$$\psi_s=\psi_P-2\phi_t q.\tag{3}$$

Take the logarithm of the exponential law in premise 4 and divide the charges by $2nC_{ox}\phi_t$:
$$\ln q=\ln\frac{Q_0}{2nC_{ox}\phi_t}+\frac{\psi_s-V}{\phi_t}.$$
Insert (3) and move the term $-2q$ to the left:
$$2q+\ln q=\frac{\psi_P-V}{\phi_t}+\ln\frac{Q_0}{2nC_{ox}\phi_t}.$$

The terms on the right that do not contain $V$ are fixed by the gate. They are collected in the pinch-off voltage
$$V_P=\psi_P+\phi_t\ln\frac{Q_0}{2nC_{ox}\phi_t}.$$
The charge–voltage relation is then
$$v\equiv\frac{V_P-V}{\phi_t}=2q+\ln q.\tag{4}$$

The derivative $dv/dq=2+1/q$ is positive, and $v$ runs from $-\infty$ to $+\infty$ as $q$ runs from 0 to $\infty$. Each channel voltage therefore belongs to one charge.

To invert (4), exponentiate it to get $q\exp(2q)=\exp v$, then multiply by 2:
$$2q\exp(2q)=2\exp v.$$
This is the defining equation of the Lambert function with $2q$ as the unknown. Since $2q$ is positive, the principal branch applies:
$$q=\tfrac12W_0(2\exp v).\tag{5}$$

At $V=V_P$ the normalised charge is $W_0(2)/2$, or 0.426. The pinch-off voltage defined here therefore marks a finite charge, whereas the charge in (1) vanishes at the pinch-off surface potential.

## 5. Current from drift and diffusion

Electrons drift towards higher potential and diffuse towards lower density. With the sign convention for $I_D$, the two contributions are
$$I_D=\mu W\left(|Q_I|\frac{d\psi_s}{dx}-\phi_t\frac{d|Q_I|}{dx}\right).\tag{6}$$

From (2) and (3),
$$|Q_I|=2nC_{ox}\phi_t\,q,\qquad d|Q_I|=2nC_{ox}\phi_t\,dq,\qquad d\psi_s=-2\phi_t\,dq.$$
Substitution in (6) gives
$$I_D\,dx=-2n\mu C_{ox}W\phi_t^2\,(2q+1)\,dq.\tag{7}$$
The term $2q$ comes from drift and the term 1 from diffusion.

Let $q_s$ and $q_d$ be the values of $q$ at the source and the drain. Integrate the left side of (7) from 0 to $L$ and the right side from $q_s$ to $q_d$. Since $I_D$ is constant,
$$I_DL=2n\mu C_{ox}W\phi_t^2\left[(q_s^2+q_s)-(q_d^2+q_d)\right].$$

Dividing by $L$ gives the all-region current:
$$\boxed{I_D=I_{spec}(i_f-i_r)},\qquad i_f=q_s^2+q_s,\quad i_r=q_d^2+q_d,\tag{8}$$
with the specific current
$$\boxed{I_{spec}=2n\mu C_{ox}\frac WL\phi_t^2}.\tag{9}$$

Here $i_f$ is the forward and $i_r$ the reverse normalised current. The charges follow from (5) with $v_s=(V_P-V_S)/\phi_t$ and $v_d=(V_P-V_D)/\phi_t$.

**Check by a second route.** Differentiating the logarithm of the exponential law gives $dV=d\psi_s-\phi_t\,d|Q_I|/|Q_I|$. Equation (6) is therefore equivalent to $I_D=\mu W|Q_I|\,dV/dx$. Integrating along the channel and using $dV=-\phi_t\,dv$ gives
$$I_D=I_{spec}\int_{v_d}^{v_s}q\,dv.$$
With $dv=(2+1/q)\,dq$ the integrand becomes $(2q+1)\,dq$, which reproduces (8).

## 6. Saturation and the inversion coefficient

Saturation means here the limit of large $V_D$ at fixed $V_G$ and $V_S$. Equation (4) gives $q_d=\exp(v_d-2q_d)<\exp v_d$, so $q_d$ and $i_r$ tend to zero. The inversion coefficient is the saturated current in units of the specific current:
$$IC=\frac{I_{D,sat}}{I_{spec}}=i_f=q_s^2+q_s.\tag{10}$$

The positive root of this quadratic is
$$q_s=\frac{\sqrt{1+4\,IC}-1}{2}.\tag{11}$$
Inserting it in (4) gives the source bias needed for a chosen $IC$:
$$\frac{V_P-V_S}{\phi_t}=\sqrt{1+4\,IC}-1+\ln\frac{\sqrt{1+4\,IC}-1}{2}.\tag{12}$$

**Weak-inversion limit.** For $q\to0$, (4) gives $q/\exp v\to1$, and $q^2$ vanishes faster than $q$. Hence $i/\exp v\to1$. At fixed $V_{DS}>0$ the leading form of the current is
$$I_D\simeq I_{spec}\exp\left(\frac{V_P-V_S}{\phi_t}\right)\left[1-\exp\left(-\frac{V_{DS}}{\phi_t}\right)\right].$$

**Strong-inversion limit.** For $q\to\infty$ the logarithm in (4) grows more slowly than $2q$, so $q/(v/2)\to1$ and $i/(v^2/4)\to1$. In saturation the leading form is
$$I_D\simeq I_{spec}\frac{(V_P-V_S)^2}{4\phi_t^2}=\frac{n\mu C_{ox}}{2}\frac WL(V_P-V_S)^2.$$
The thermal voltage cancels from the prefactor.

**Region labels.** This page adopts the convention that moderate inversion extends from $IC=1/10$ to $IC=10$, with weak inversion below and strong inversion above. By (11), the source charge $q_s$ is 0.0916 at the lower boundary and 2.70 at the upper one.

## 7. The balance of drift and diffusion

The total current is uniform along the channel, but its drift and diffusion parts are not. By (7), their local ratio is $2q(x)$. A single ratio for the whole device requires an average of each part over the channel length.

Integrating the two terms of (7) separately gives these averages:
$$I_{drift}=I_{spec}(q_s^2-q_d^2),\qquad I_{diff}=I_{spec}(q_s-q_d).$$
For $q_s\ne q_d$ their quotient is
$$\boxed{\frac{I_{drift}}{I_{diff}}=q_s+q_d}.\tag{13}$$

In saturation $q_d\to0$, and the ratio becomes $q_s$. It equals one at $q_s=1$, where (10) gives
$$IC=1^2+1=2.$$
The balance point thus lies in moderate inversion as labelled above.

**Where the balance holds locally.** Integrating (7) from the source to a point $x$ gives
$$\frac xL=\frac{i_f-i(x)}{i_f-i_r},\qquad i(x)=q(x)^2+q(x).$$
At $IC=2$ in saturation, the local ratio $2q$ falls from 2 at the source to 0 at the drain. It passes through one at $q=1/2$, where $i=3/4$, and hence at $x/L=(2-3/4)/2=5/8$. Drift leads on the source side of this point and diffusion on the drain side. Their length averages are equal.

**Outside saturation.** The general balance condition is $q_s+q_d=1$. For $V_{DS}\to0$ the two charges coincide at $1/2$, so $i_f=3/4$. As $V_{DS}$ grows, the balance condition moves $q_s$ from $1/2$ to 1 and $i_f$ from $3/4$ to 2. The value 2 therefore belongs to saturation.

## 8. Source transconductance

The source transconductance is $g_{ms}=-\partial I_D/\partial V_S$ at fixed $V_G$ and $V_D$. Equation (4) gives $dq/dv=q/(2q+1)$, so
$$\frac{di}{dv}=(2q+1)\frac{q}{2q+1}=q.$$
Since $dv_s/dV_S=-1/\phi_t$,
$$g_{ms}=\frac{I_{spec}}{\phi_t}q_s.\tag{14}$$

In saturation, division by $I_D=I_{spec}(q_s^2+q_s)$ gives
$$\frac{g_{ms}\phi_t}{I_D}=\frac{1}{1+q_s}=\frac{2}{1+\sqrt{1+4\,IC}}.$$
The same fraction $1/(1+q_s)$ is the diffusion share of the saturated current, because $I_{diff}/I_D=q_s/(q_s^2+q_s)$. At $IC=2$ it is $1/2$, half of its weak-inversion limit.

## 9. Numerical illustration

Consider a model long-channel n-MOSFET in a 28 nm bulk silicon technology at 300 K. Its specific current per square, $I_{spec}L/W$, is assumed to be 0.85 µA. The channel is assumed to be 3 µm wide and 1 µm long. The task is to bias it at the saturated drift–diffusion balance and then find the current at a drain–source voltage of 0.1 V.

**Scales.** The thermal voltage is 25.9 mV. Multiplying the current per square by $W/L$ gives $I_{spec}=$ 2.55 µA.

**Source bias.** The balance requires $IC=2$ and $q_s=1$. Equation (4) gives $v_s=2+\ln1=2$, so $V_P-V_S=2\phi_t=$ 51.7 mV.

**Saturated current.** Equation (10) gives $I_{D,sat}=2I_{spec}=$ 5.10 µA. Drift and diffusion each supply 2.55 µA as length averages.

**Finite drain voltage.** Keep $V_G$ and $V_S$ fixed and set $V_{DS}$ to 0.1 V. Then:

- $v_d=v_s-V_{DS}/\phi_t=$ −1.87.
- Equation (5) gives $q_d=$ 0.121.
- The reverse normalised current is $i_r=q_d^2+q_d=$ 0.136.
- Equation (8) gives $I_D=I_{spec}(2-i_r)=$ 4.75 µA, which is 93.2 % of the saturated value.
- Equation (13) gives a drift-to-diffusion ratio of 1.12.

The remaining charge at the drain lowers the current and raises the ratio above one. By (14), the source transconductance is 98.6 µA/V at both drain biases, because $q_s$ is unchanged.